# Charge flux and the infrared intensity of a carbon-bound carbonyl: a numerical check

```python
"""
Charge flux in the infrared intensity of a carbon-bound carbonyl.
Result under test, for N electrons each in a metal-d / CO-pi* two-state model:
  dmu/dr = mu_free' - N e n R' - N e R n',   n' = 2 t (g t + D t') / W^3
r: CO length; D: pi* minus d energy; g = -dD/dr; -t: coupling; t' = dt/dr;
W = sqrt(D^2 + 4 t^2); n: pi* population per electron; R: metal-pi* distance.
The z axis runs metal -> C -> O. Lengths in angstrom, energies in eV,
dipole derivatives in units of the elementary charge e.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, dft

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
DEBYE = const.e * 1e-10 * const.c / 1e-21      # debye in one e*angstrom
M_C, M_O, M_W = 12.000, 15.995, 183.84         # atomic masses in u
M_RED = M_C * M_O / (M_C + M_O)
F_LOCAL = M_O / (M_C + M_O)                    # carbon approach per CO stretch
KM_MOL = (const.N_A * const.e**2 /
          (12 * const.epsilon_0 * const.c**2 * const.atomic_mass) / 1000)


def intensity(slope, inverse_mass=1 / M_RED):
    """Integrated absorption in km/mol from a dipole derivative in e."""
    return KM_MOL * slope**2 * inverse_mass


# Normalization: integrate the isotropic cross-section of a damped oscillator.
# Frequency unit is the resonance; sigma = omega Im(alpha) / (3 eps0 c).
damping = 0.05


def line(x):
    return x * (1 / (1 - x**2 - 1j * damping * x)).imag


area = quad(line, 0, 2, points=[1], limit=200)[0] + quad(line, 2, np.inf)[0]
one_charge = (const.N_A * const.e**2 * area /
              (3 * const.epsilon_0 * const.c * const.atomic_mass)
              / (2 * np.pi * const.c) / 1000)
assert abs(one_charge / intensity(1.0, 1.0) - 1) < 1e-6

# ---------- electronic-structure reference: free CO and linear NiCO ----------
R_CO, D_NIC, STEP = 1.14, 1.70, 0.02


def molecule(with_metal, stretch):
    """Return pi dipole, remaining dipole (e*angstrom), LUMO energy (eV)."""
    z_c = D_NIC - F_LOCAL * stretch
    z_o = z_c + R_CO + stretch
    atoms = [("C", (0, 0, z_c)), ("O", (0, 0, z_o))]
    if with_metal:
        atoms.append(("Ni", (0, 0, 0)))
    mol = gto.M(atom=atoms, basis="def2-svp", symmetry=True, verbose=0)
    mf = dft.RKS(mol)
    mf.xc = "b3lyp"
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    if with_metal:   # closed-shell d10 configuration
        mf.irrep_nelec = {"A1": 22, "E1x": 8, "E1y": 8, "E2x": 2, "E2y": 2}
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()
    coords = mol.atom_coords()
    direction = np.sign(coords[1, 2] - coords[0, 2])
    with mol.with_common_orig(coords[0]):
        z_int = mol.intor("int1e_r")[2]
    abs_m = []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        ms = [1, 1, 0] if l == 1 else [abs(m) for m in range(-l, l + 1)]
        abs_m.extend(ms * mol.bas_nctr(shell))
    is_pi = np.array(abs_m) == 1
    counts = (dm * mol.intor("int1e_ovlp")).sum(axis=1)
    moments = direction * BOHR * (dm * z_int).sum(axis=1) + counts * z_c
    assert abs(counts[is_pi].sum() - (16 if with_metal else 4)) < 1e-4
    pi_part = -moments[is_pi].sum()
    rest = 6 * z_c + 8 * z_o - moments[~is_pi].sum()
    lumo = mf.mo_energy[mf.mo_occ == 0].min() * HARTREE
    return np.array([pi_part, rest, lumo])


free = (molecule(False, STEP) - molecule(False, -STEP)) / (2 * STEP)
nico = (molecule(True, STEP) - molecule(True, -STEP)) / (2 * STEP)
MU_FREE = free[0] + free[1]
MU_NICO = nico[0] + nico[1]
pi_excess, rest_excess = nico[0] - free[0], nico[1] - free[1]
G_SLOPE = -free[2]
assert G_SLOPE > 0                    # stretching lowers pi*
assert MU_FREE < 0 and pi_excess < 0  # metal pi flux adds to free CO
assert pi_excess / (pi_excess + rest_excess) > 0.5
assert (MU_NICO / MU_FREE)**2 > 3

# ------------------------------ two-state model ------------------------------
N_EL, GAP, T0, BETA = 4, 5.0, 1.2, 1.5
D_MC, SHARE_O = 2.06, 0.3
R_CT = D_MC + SHARE_O * R_CO


def hamiltonian(q, t0=T0, f=F_LOCAL, extra_gap=0.0):
    t = t0 * np.exp(BETA * f * q)
    return np.array([[0, -t], [-t, GAP - G_SLOPE * q + extra_gap]])


def ground(q, **kw):
    energy, vec = np.linalg.eigh(hamiltonian(q, **kw))
    return energy[0], vec[1, 0]**2


def model(t=T0, f=F_LOCAL):
    """Derived formulas: population, its slope, charge and flux terms."""
    w = np.sqrt(GAP**2 + 4 * t**2)
    n = (1 - GAP / w) / 2
    n_gap = 2 * t**2 * G_SLOPE / w**3
    n_coupling = 2 * t * GAP * (BETA * f * t) / w**3
    n_slope = n_gap + n_coupling
    charge = -N_EL * n * (SHARE_O - f)
    flux = -N_EL * R_CT * n_slope
    return w, n, n_gap, n_coupling, n_slope, charge, flux


w, n, n_gap, n_coupling, n_slope, charge, flux = model()
total = MU_FREE + charge + flux
h = 1e-3


def metal_dipole(q, t0):
    return -N_EL * ground(q, t0=t0)[1] * (R_CT + (SHARE_O - F_LOCAL) * q)


for t_test in (0.3, 1.2, 4.0):
    numeric = (metal_dipole(h, t_test) - metal_dipole(-h, t_test)) / (2 * h)
    assert abs(numeric - sum(model(t_test)[5:])) < 1e-4

# Vibronic reading, using numerical eigenvectors and a numerical dH/dr.
levels, vec = np.linalg.eigh(hamiltonian(0))
dh = (hamiltonian(h) - hamiltonian(-h)) / (2 * h)
v01 = vec[:, 1] @ dh @ vec[:, 0]
mu01 = -R_CT * vec[1, 1] * vec[1, 0]
borrowed = -2 * N_EL * mu01 * v01 / (levels[1] - levels[0])
assert abs(borrowed - flux) < 1e-5

# Electronic curvature: response softening plus curvature of the coupling.
t_prime = BETA * F_LOCAL * T0
vibronic = (G_SLOPE * T0 + GAP * t_prime) / w
soft = -2 * N_EL * vibronic**2 / w
coupling_curv = -2 * N_EL * (T0 / w) * (BETA * F_LOCAL)**2 * T0
curv = N_EL * (ground(h)[0] - 2 * ground(0)[0] + ground(-h)[0]) / h**2
assert abs(curv - soft - coupling_curv) < 1e-3
to_n_per_m = const.e * 1e20

# Largest flux at constant coupling and fixed gap, located numerically.


def minus_gap_response(t):
    up = ground(h, t0=t, f=0.0)[1]
    down = ground(-h, t0=t, f=0.0)[1]
    return -(up - down) / (2 * h)


best = minimize_scalar(minus_gap_response, bounds=(0.1, 20), method="bounded")
assert abs(best.x / (GAP / np.sqrt(2)) - 1) < 1e-3
assert abs(-best.fun / (G_SLOPE / (3 * np.sqrt(3) * GAP)) - 1) < 1e-4
weak = 2 * G_SLOPE * 0.05**2 / GAP**3
assert abs(-minus_gap_response(0.05) / weak - 1) < 2e-3

# --------------------------- sizes of neglected effects ----------------------
# Repulsion: the gap rises by U for each electron transferred to CO.
U_REP = 4.0
chi = 2 * T0**2 / w**3
feedback = 1 / (1 + N_EL * U_REP * chi)


def self_consistent(q):
    return brentq(lambda x: x - ground(
        q, extra_gap=U_REP * N_EL * (x - n))[1], 0, 1, xtol=1e-14)


sc_slope = (self_consistent(h) - self_consistent(-h)) / (2 * h)
assert abs(sc_slope / (n_slope * feedback) - 1) < 1e-4

# Sharing: one d orbital with four pi*; trans pair stretched by +q and -q.


def trans_difference(q):
    mat = np.diag([0, GAP - G_SLOPE * q, GAP + G_SLOPE * q, GAP, GAP])
    mat[0, 1:] = mat[1:, 0] = -T0 * np.exp(
        BETA * F_LOCAL * np.array([q, -q, 0, 0]))
    c = np.linalg.eigh(mat)[1][:, 0]
    return c[1]**2 - c[2]**2


shared_slope = (trans_difference(h) - trans_difference(-h)) / (4 * h)
w4 = np.sqrt(GAP**2 + 16 * T0**2)
p4 = (1 - GAP / w4) / 2
c_l, c_d = np.sqrt(p4 / 4), np.sqrt(1 - p4)
shared_formula = 4 * c_l * (G_SLOPE * c_l + t_prime * c_d) / (GAP + w4)
assert abs(shared_slope / shared_formula - 1) < 1e-4
sharing = shared_slope / n_slope
reduced = MU_FREE + charge + flux * feedback * sharing

# Mode mixing: free W-C-O chain with rough force constants in N/m.
K_CO, K_MC = 1700.0, 220.0
bonds = np.array([[-1, 1, 0], [0, -1, 1]])
root_m = np.sqrt([M_W, M_C, M_O])
hess = bonds.T @ np.diag([K_MC, K_CO]) @ bonds / np.outer(root_m, root_m)
mode = np.linalg.eigh(hess)[1][:, -1] / root_m
d_amp, r_amp = bonds @ mode
f_mode = -d_amp / r_amp
mixed = MU_FREE + sum(model(f=f_mode)[5:])
a_free, a_bound = intensity(MU_FREE), intensity(total)
assert a_bound > 3 * a_free and intensity(reduced) > a_free

# ---------------------------------- output -----------------------------------
print(f"CO length in both molecules: {R_CO:.2f} angstrom")
print(f"Ni-C length: {D_NIC:.2f} angstrom")
print(f"CO reduced mass: {M_RED:.3f} u")
print(f"Carbon approach per unit stretch f: {F_LOCAL:.4f}")
print(f"Intensity for slope 1 e and mass 1 u: {KM_MOL:.1f} km/mol")
print("B3LYP/def2-SVP reference:")
print(f" free CO dipole slope: {MU_FREE:.3f} e = {MU_FREE*DEBYE:.2f} D/angstrom")
print(f" free CO intensity: {a_free:.1f} km/mol")
print(f" fall of pi* level on stretching g: {G_SLOPE:.2f} eV/angstrom")
print(f" NiCO dipole slope: {MU_NICO:.3f} e")
print(f" NiCO local-stretch intensity: {intensity(MU_NICO):.0f} km/mol")
print(f" NiCO/free intensity ratio: {(MU_NICO/MU_FREE)**2:.1f}")
print(f" slope added by pi electrons: {pi_excess:.3f} e")
print(f" slope added by other electrons: {rest_excess:.3f} e")
print("Two-state example:")
print(f" N = {N_EL}; gap = {GAP:.1f} eV; t = {T0:.1f} eV")
print(f" beta = {BETA:.1f} 1/angstrom; M-C = {D_MC:.2f} angstrom")
print(f" pi* share on O: {SHARE_O:.1f}; R = {R_CT:.3f} angstrom")
print(f" dR/dr: {SHARE_O-F_LOCAL:.4f}; dt/dr: {t_prime:.3f} eV/angstrom")
print(f" adiabatic splitting W: {w:.3f} eV")
print(f" population n: {n:.4f}; back-donated N*n: {N_EL*n:.3f} electrons")
print(f" n' from gap: {n_gap:.4f} 1/angstrom")
print(f" n' from coupling: {n_coupling:.4f} 1/angstrom")
print(f" total n': {n_slope:.4f} 1/angstrom")
print(f" static-charge term: {charge:.3f} e")
print(f" charge-flux term: {flux:.3f} e")
print(f" total dipole slope: {total:.3f} e = {total*DEBYE:.2f} D/angstrom")
print(f" bound CO intensity: {a_bound:.0f} km/mol")
print(f" bound/free intensity ratio: {a_bound/a_free:.1f}")
print(f" vibronic coupling V: {vibronic:.3f} eV/angstrom")
print(f" response softening: {soft*to_n_per_m:.1f} N/m")
print(f" coupling-curvature term: {coupling_curv*to_n_per_m:.1f} N/m")
print(f" constant-t flux maximum at t: {best.x:.2f} eV")
print(f" maximum constant-t n': {-best.fun:.3f} 1/angstrom")
for t_scan in (0.4, 0.8, 1.2, 1.6):
    slope = MU_FREE + sum(model(t_scan)[5:])
    print(f" scan t = {t_scan:.1f} eV: slope {slope:.3f} e, "
          f"intensity {intensity(slope):.0f} km/mol")
print("Neglected effects:")
print(f" repulsion U = {U_REP:.1f} eV: flux factor {feedback:.3f}")
print(f" d orbital shared by four CO: flux factor {sharing:.3f}")
print(f" both factors: slope {reduced:.3f} e")
print(f" both factors: intensity {intensity(reduced):.0f} km/mol")
print(f" both factors: bound/free ratio {intensity(reduced)/a_free:.1f}")
print(f" chain force constants CO, M-C: {K_CO:.0f}, {K_MC:.0f} N/m")
print(f" carbon approach f in mixed mode: {f_mode:.4f}")
print(f" inverse-mass factor of mixed mode: {r_amp**2*M_RED:.4f}")
print(f" mixed-mode intensity: {intensity(mixed, r_amp**2):.0f} km/mol")
print("OK")
```

Running it gives:

```
CO length in both molecules: 1.14 angstrom
Ni-C length: 1.70 angstrom
CO reduced mass: 6.856 u
Carbon approach per unit stretch f: 0.5714
Intensity for slope 1 e and mass 1 u: 974.9 km/mol
B3LYP/def2-SVP reference:
 free CO dipole slope: -0.715 e = -3.44 D/angstrom
 free CO intensity: 72.7 km/mol
 fall of pi* level on stretching g: 10.63 eV/angstrom
 NiCO dipole slope: -2.593 e
 NiCO local-stretch intensity: 956 km/mol
 NiCO/free intensity ratio: 13.1
 slope added by pi electrons: -1.916 e
 slope added by other electrons: 0.038 e
Two-state example:
 N = 4; gap = 5.0 eV; t = 1.2 eV
 beta = 1.5 1/angstrom; M-C = 2.06 angstrom
 pi* share on O: 0.3; R = 2.402 angstrom
 dR/dr: -0.2714; dt/dr: 1.028 eV/angstrom
 adiabatic splitting W: 5.546 eV
 population n: 0.0492; back-donated N*n: 0.197 electrons
 n' from gap: 0.1794 1/angstrom
 n' from coupling: 0.0723 1/angstrom
 total n': 0.2517 1/angstrom
 static-charge term: 0.053 e
 charge-flux term: -2.419 e
 total dipole slope: -3.080 e = -14.80 D/angstrom
 bound CO intensity: 1349 km/mol
 bound/free intensity ratio: 18.6
 vibronic coupling V: 3.227 eV/angstrom
 response softening: -240.6 N/m
 coupling-curvature term: -24.4 N/m
 constant-t flux maximum at t: 3.54 eV
 maximum constant-t n': 0.409 1/angstrom
 scan t = 0.4 eV: slope -1.061 e, intensity 160 km/mol
 scan t = 0.8 eV: slope -1.957 e, intensity 545 km/mol
 scan t = 1.2 eV: slope -3.080 e, intensity 1349 km/mol
 scan t = 1.6 eV: slope -4.136 e, intensity 2433 km/mol
Neglected effects:
 repulsion U = 4.0 eV: flux factor 0.787
 d orbital shared by four CO: flux factor 0.730
 both factors: slope -2.052 e
 both factors: intensity 599 km/mol
 both factors: bound/free ratio 8.2
 chain force constants CO, M-C: 1700, 220 N/m
 carbon approach f in mixed mode: 0.5921
 inverse-mass factor of mixed mode: 0.9985
 mixed-mode intensity: 1366 km/mol
OK
```
